# Binding Energy of a Shallow Quantum Well with Unequal Masses, part 2

An electron is bound by a shallow well between infinitely thick barriers, with no momentum parallel to the layers. Atomic units are used in the algebra (energies in hartree, lengths in bohr). The envelope $\psi(x)$ obeys the BenDaniel-Duke equation

$$-\frac12\left(\frac{\psi'}{m(x)}\right)'-U(x)\,\psi=-B\,\psi ,\tag{1}$$

where $m(x)$ is the mass, $U(x)$ the local depth and $B$ the binding energy, measured down from the barrier edge. Both $\psi$ and the flux $u=\psi'/m$ are continuous. Equation (1) is equivalent to

$$\psi'=m\,u,\qquad u'=-2(U-B)\psi .\tag{8}$$

**Square well.** For depth $V$, width $L$ and masses $m_w$ (well) and $m_b$ (barriers), even states satisfy

$$\frac{k\tan(kL/2)}{m_w}=\frac{\kappa}{m_b},\qquad k=\sqrt{2m_w(V-B)},\quad \kappa=\sqrt{2m_bB}.\tag{3}$$

With $v_w=m_wVL^2$ and $v_b=m_bVL^2$ both small, Theorem 1 gives $\kappa\simeq m_bVL$ and

$$B=\frac{m_bV^2L^2}{2}\left[1+\frac{v_w}{3}-v_b+O(v^2)\right],\qquad v=\max(v_w,v_b).\tag{2}$$

Lemma 2 excluded $B\ge V$ using, for a normalized state,

$$\frac12\int\frac{\psi'^2}{m}\,dx-\int U\psi^2dx=-B ,$$

where the first term is positive and the second integral is less than $V$.

**Example.** $V=0.040$ eV, $L=20$ Å, $m_w=0.067$, $m_b=0.071$, $v_w=0.1407$, $v_b=0.1491$. The leading law gives 0.002982 eV; the full root is $B=0.002709$ eV.

**Theorem 2.** *Let $U(x)=\lambda f(x)$, where $f$ is even, bounded, non-negative, zero for $|x|>a$ and not identically zero. Let $m(x)$ be even, with $0<m\le M$ for $|x|<a$, and $m=m_b$ outside. Both functions are piecewise continuous. For small enough $\lambda>0$ there is one bound state, and*

$$B=\frac{m_bA^2}{2}\,[1+O(\lambda)],\qquad A=\int_{-a}^{a}U\,dx .\tag{7}$$

**Lemma 4.** *Let $U_m$ be the largest value of $U$, let $0\le B\le U_m$, and let $s=2Ma^2U_m<\tfrac12$. The solution of (1) with $\psi(0)=1$ and $u(0)=0$ satisfies $|\psi-1|\le s/(1-s)<1$ for $0\le x\le a$.*

The proof of Theorem 2 follows.

**Existence.** Start from the centre as in Lemma 4. The solution joins a decaying exponential at $x=a$ if $u(a)=-\kappa\psi(a)/m_b$, that is, if

$$G(B)=u(a)+\frac{\kappa}{m_b}\psi(a)$$

vanishes. At $B=0$, $\kappa=0$ and $G=u(a)=-2\int_0^aU\psi\,dx<0$, because $\psi>0$ by Lemma 4. At $B=U_m$, (8) gives $u'\ge0$, so $u(a)\ge0$, and $\kappa\psi(a)/m_b>0$, hence $G>0$. The solution depends continuously on $B$, so $G$ vanishes somewhere between.

**Uniqueness.** No bound state has $B\ge U_m$, by the energy argument of Lemma 2 with $U_m$ in place of $V$. Every even bound state is therefore covered by Lemma 4 and, with $\psi(0)=1$, is positive for all $x$. Two states with different energies are orthogonal, but two positive functions cannot be, so there is one even bound state.

For an odd state take $\psi(0)=0$ and $u(0)=1$. If $Q$ is the largest $|u|$ on $[0,a]$, then (8) gives $|\psi|\le MaQ$ and $|u-1|\le2aU_m\,MaQ=sQ$. As before, $|u-1|\le s/(1-s)<1$, so $u>0$ throughout and $\psi(a)>0$. A decaying tail would need $u(a)<0$. There is no odd bound state.

**Value of the energy.** Integrate the second equation of (8) from $-a$ to $a$. The flux is odd, so the left side is $2u(a)=-2\kappa\psi(a)/m_b$. Therefore

$$\frac{\kappa}{m_b}=\int_{-a}^{a}(U-B)\,\frac{\psi(x)}{\psi(a)}\,dx .\tag{9}$$

This relation involves no approximation. By Lemma 4, $\psi(x)/\psi(a)=1+O(\lambda)$, because $s$ is proportional to $\lambda$. The term with $B$ lowers the right side, so $\kappa/m_b\le A[1+O(\lambda)]$. Thus $\kappa=O(\lambda)$ and $B=\kappa^2/(2m_b)=O(\lambda^2)$. The term with $B$ in (9) is then of order $\lambda^2$, while $A$ is of order $\lambda$. Hence $\kappa=m_bA[1+O(\lambda)]$, and $B=\kappa^2/(2m_b)$ gives (7). $\square$

Equation (9) expresses the flux argument with which the first half began. Symmetry shortens the proof but is not what removes the inner mass. For the lopsided well $U=2\lambda x$, $m=0.2+2x^2$ on $0<x<1$ with $m_b=1$ and $\lambda=0.001$, the ratio $B/(m_bA^2/2)$ is 0.9993, and it is 1.0005 when the inner mass is five times larger. The well supplies a flux set by its area, and the barrier turns this flux into a decay rate.

A parabolic well with a varying mass was tested as an example. In atomic units its depth was $U=U_0(1-4x^2)$ for $|x|<\tfrac12$, with inner mass $0.5+x^2$ and $m_b=1$. For $U_0=0.01$ the binding energy from finite elements differed from $m_bA^2/2$ by less than 1%. Doubling $U_0$ doubled the relative deviation to within 5%.

### Proposition 1: a lower bound without the well mass

*If $A>0$, the ground state of a well of width $L=2a$ satisfies*

$$B\ge\frac{m_bA^2/2}{1+m_bAL}.\tag{10}$$

**Proof.** By the variational principle the ground-state energy $-B$ cannot exceed the mean energy of a trial function. Take $\phi=1$ in the well and $\phi=e^{-p(|x|-a)}$ outside, with $p>0$. Its norm is

$$\int\phi^2dx=L+2\int_0^\infty e^{-2ps}ds=L+\frac1p .$$

It has no slope in the well, so all its kinetic energy lies in the barriers:

$$\frac12\int\frac{\phi'^2}{m}dx=2\cdot\frac{p^2}{2m_b}\cdot\frac1{2p}=\frac{p}{2m_b}.$$

The potential energy integral is $-A$. Dividing by the norm and changing the sign,

$$B\ge\frac{A-p/(2m_b)}{L+1/p}=\frac{pA-p^2/(2m_b)}{1+pL}.$$

Setting $p=m_bA$ makes the numerator $m_bA^2-m_bA^2/2=m_bA^2/2$, which gives (10). $\square$

For small $p$ the numerator shows the balance that fixes the state. Concentrating the electron near the well gains $pA$ and costs $p^2/(2m_b)$. A heavier barrier mass makes this concentration cheaper, and the binding grows. In the example the bound is $0.002982/1.1491=0.002595$ eV, below the full 0.002709 eV as it must be.

For a square well, (10) expands to $\tfrac12m_bV^2L^2(1-v_b+\dots)$. Compared with Theorem 1 it lacks the term $v_w/3$, the gain obtained when the envelope is allowed to bend inside the well.

### Proposition 2: the well mass acts through the kinetic energy in the well

*Let $T_w$ be the kinetic energy of the normalized ground state that lies inside a square well. Then*

$$\frac{\partial\ln B}{\partial\ln m_w}=\frac{T_w}{B},\qquad \frac{T_w}{B}\to\frac{v_w}{3}\quad\text{for a shallow well.}\tag{11}$$

**Proof.** The energy of the normalized state is

$$-B=\frac12\int\frac{\psi'^2}{m}dx-\int U\psi^2dx .$$

Differentiate with respect to $m_w$, and write $\eta=\partial\psi/\partial m_w$. The change of the state contributes

$$\int\frac{\psi'\eta'}{m}dx-2\int U\psi\eta\,dx=2\int\eta\left[-\frac12\left(\frac{\psi'}{m}\right)'-U\psi\right]dx=-2B\int\eta\psi\,dx .$$

The integration by parts leaves no terms at the interfaces, because $\eta$ and $\psi'/m$ are continuous. The last integral is half the derivative of the norm, which is fixed at 1, so this contribution vanishes. What remains is the explicit dependence on the mass:

$$-\frac{\partial B}{\partial m_w}=-\frac1{2m_w^2}\int_{\rm well}\psi'^2dx=-\frac{T_w}{m_w}.$$

Multiplying by $-m_w/B$ gives the first part of (11).

For the second part, take $\psi=\cos kx$ before normalization. In a shallow well $\psi'\simeq-k^2x$ and $k^2\simeq2m_wV$. With $\int_{-L/2}^{L/2}x^2dx=L^3/12$, the kinetic energy integral is

$$\frac{k^4}{2m_w}\,\frac{L^3}{12}\simeq\frac{4m_w^2V^2L^3}{24m_w}=\frac{m_wV^2L^3}{6}.$$

The norm is dominated by the barriers and is close to $1/\kappa$, so $T_w\simeq\kappa m_wV^2L^3/6$. Dividing by $B=\kappa^2/(2m_b)$ and using $\kappa\simeq m_bVL$,

$$\frac{T_w}{B}\simeq\frac{m_bm_wV^2L^3}{3\kappa}\simeq\frac{m_wVL^2}{3}=\frac{v_w}{3}.\qquad\square$$

This agrees with the correction $v_w/3$ in Theorem 1, which was found by another route. In the example 87% of the probability lies outside the well. The kinetic energy is 0.002359 eV in the barriers and 0.000106 eV in the well. The ratio $T_w/B$ is 0.0393, against the leading estimate $0.1407/3=0.0469$. A 1% increase of $m_w$ at fixed $V$, $L$ and $m_b$ therefore raises $B$ by about 0.04%.

### Remark: dependence on the kinetic operator

The absence of $m_w$ relies on the operator in (1). A wider family of Hermitian kinetic operators is

$$\tfrac12\,m^\alpha p\,m^\beta p\,m^\alpha,\qquad 2\alpha+\beta=-1,$$

where $p=-i\,d/dx$. The BenDaniel-Duke form has $\alpha=0$. Define $\phi=m^\alpha\psi$. Dividing the wave equation by $m^\alpha$ gives

$$-\tfrac12(m^\beta\phi')'=(U-B)\,m^{-2\alpha}\phi .$$

Now $\phi$ and $m^\beta\phi'$ are continuous. In each layer the wave number and decay rate are unchanged, because $-2\alpha-\beta=1$. For the square well the matching becomes

$$m_w^\beta\,k\tan(kL/2)=m_b^\beta\kappa .$$

In the shallow limit the left side is $m_w^\beta k^2L/2\simeq m_w^{\beta+1}VL=m_w^{-2\alpha}VL$. On the right, $m_b^\beta=m_b^{-1-2\alpha}$. Hence

$$\kappa\simeq m_bVL\left(\frac{m_b}{m_w}\right)^{2\alpha},\qquad B\simeq\frac{m_bV^2L^2}{2}\left(\frac{m_b}{m_w}\right)^{4\alpha}.\tag{12}$$

Within this family and for unequal masses, the well mass drops out for $\alpha=0$ alone. For $\alpha=-\tfrac14$, $m_w=0.5$ and $m_b=1$, (12) predicts half of $m_bV^2L^2/2$. Finite elements with $V=0.01$ and $L=1$ give 0.4983 of it. For the masses of the example the same $\alpha$ would lower the leading value by the factor $0.067/0.071=0.94$.

### Remark: barriers of finite thickness

Suppose hard walls stand at a distance $D$ beyond each interface. At the energy of the barrier edge the envelope in the barrier is a straight line that vanishes at the wall, so $-\psi'/\psi=1/D$ at the interface. This replaces $\kappa$ in the matching equation, with $k=k_0=\sqrt{2m_wV}$:

$$\frac{k_0\tan(k_0L/2)}{m_w}=\frac1{m_bD}.$$

In the shallow limit $D\simeq1/(m_bVL)$, the decay length of the unconfined state. For the example the full equation gives $D=131.0$ Å. With thinner barriers the walls raise the lowest level above the barrier edge, although the well still lowers it. The theorem needs barriers several decay lengths thick.

### The example beside a real structure

The masses and the depth are rough values for GaAs in dilute AlGaAs, and the well was chosen thin and shallow so that the law applies. Because $B$ varies nearly as $V^2$, an error of 10% in the depth changes $B$ by about 20%. The digits given here therefore describe the model, not a measured level. With $L=100$ Å, $V=0.25$ eV and the same well mass, $v_w$ would be about 22, and the shallow law would not apply. Even for the chosen well the model omits effects of very different size:

- **Width.** One monolayer, taken as 2.8 Å, changes $B$ to 0.002052 eV at 17.2 Å or to 0.003429 eV at 22.8 Å. These are changes of $-24\%$ and $+27\%$, much larger than the effect of the well mass.
- **Coulomb binding.** With relative permittivity 12.9 and mass $m_b$, the hydrogenic donor energy $m_b/(2\varepsilon^2)$ is 0.005805 eV, twice the binding by the well. A donor nearby cannot be treated as a small correction.
- **Temperature.** $B$ corresponds to 31.4 K. The thermal energy is 0.000345 eV at 4 K, 0.006635 eV at 77 K and 0.025852 eV at 300 K. The bound level is thus a low-temperature feature.
- **Nonparabolicity.** Masses that vary with energy in a two-band model with a gap of 1.5 eV give $B=0.002707$ eV, a change below 0.1%. It is the net of about $+0.10\%$ from the heavier well mass and $-0.16\%$ from the lighter barrier mass.
- **In-plane motion.** An in-plane energy $E_\parallel$, measured with the barrier mass, reduces the depth by $E_\parallel(m_b/m_w-1)$, because the lighter well mass raises the well edge more. For $E_\parallel$ equal to the thermal energy, $B$ becomes 0.002706 eV at 4 K and 0.002658 eV at 77 K.

An electric field $F$ can destroy the bound state. It turns the barrier on one side into a triangle of length $B/F$, through which the electron can tunnel. The semiclassical exponent is

$$2\int_0^{B/F}\!\!\sqrt{2m_b(B-Fx)}\,dx=\frac{4\kappa B}{3F}=\frac{2\kappa^3}{3m_bF}.$$

It is 25.67 at 0.0001 MV/cm, where escape is strongly suppressed, and 2.57 at 0.001 MV/cm, where it is not. The field that drops $B$ over one decay length is 0.00192 MV/cm. A junction with 1.5 V across 1 µm has 0.015 MV/cm, about eight times more, and the bound state of the flat-band model does not survive there.

The electrons' own charge also matters. A sheet of density $n$ produces a field $2\pi n/\varepsilon$ on each side, which reaches 0.00192 MV/cm at $n=2.74\times10^{10}$ cm$^{-2}$. This field is the repulsion of all the electrons averaged over the layer. It leaves out exchange and correlation, which keep electrons apart and lower their energy. For a strict sheet the exchange energy per electron is $-4k_F/(3\pi\varepsilon)$ with $k_F=\sqrt{2\pi n}$. It is about $-0.002$ eV at this density, comparable to $B$, and falls only as $\sqrt n$. The single-electron result requires a density far below $2.74\times10^{10}$ cm$^{-2}$, nearly flat bands and thick barriers. The two barrier edges must also agree to well within $B$, because a well between unequal barriers binds less strongly and, if it is shallow enough, not at all. Temperature does not enter the formula for $B$, but it must be low if the electron is to stay in the level.

## Computed results

```
depth 0.040 eV, width 20.0 angstrom
well mass 0.067, barrier mass 0.071 (electron masses)
depth 0.001470 hartree, width 37.7945 bohr
well mass*depth*width^2 = 0.1407 (no unit)
barrier mass*depth*width^2 = 0.1491 (no unit)
binding, leading law: 0.002982 eV
binding, with first correction: 0.002677 eV
binding, matching equation: 0.002709 eV = 2.709 meV
binding, finite elements: 0.002709 eV
decay length 1/kappa: 140.7 angstrom = 14.07 nm
probability outside the well: 0.8706
kinetic energy in well: 0.000106 eV
kinetic energy in barriers: 0.002359 eV
kinetic energy in well / binding: 0.0393
Full binding / leading law as the depth falls:
  depth 0.040 eV: binding 2.7091e-03 eV, ratio 0.9086
  depth 0.020 eV: binding 7.0945e-04 eV, ratio 0.9518
  depth 0.010 eV: binding 1.8173e-04 eV, ratio 0.9752
  depth 0.005 eV: binding 4.6002e-05 eV, ratio 0.9874
  depth 0.001 eV: binding 1.8588e-06 eV, ratio 0.9975
well mass doubled: binding times 1.0405
barrier mass doubled: binding times 1.7763
Same doublings at depth 0.001 eV:
  well mass: times 1.0012
  barrier mass: times 1.9926
Exponents of depth, width, well mass, barrier mass:
  1.9999, 1.9998, 0.0000, 0.9999
ordering alpha=-1/4, masses 0.5 and 1: binding/leading 0.4983
Effects left out of the model:
monolayer taken as 2.8 angstrom
  width 17.2 angstrom: binding 0.002052 eV
  width 22.8 angstrom: binding 0.003429 eV
relative permittivity taken as 12.9
effective Rydberg: 0.005805 eV
thermal energy at 4 K: 0.000345 eV
thermal energy at 77 K: 0.006635 eV
thermal energy at 300 K: 0.025852 eV
binding / Boltzmann constant: 31.4 K
field scale binding/decay length: 0.00192 MV/cm
  tunnelling exponent at 0.0001 MV/cm: 25.67
  tunnelling exponent at 0.0010 MV/cm: 2.57
sheet density whose own field is that scale: 2.74e+10 cm^-2
gap for nonparabolicity taken as 1.5 eV
binding with nonparabolic masses: 0.002707 eV
in-plane energy kT at 4 K: depth loss 2.06e-05 eV, binding 0.002706 eV
in-plane energy kT at 77 K: depth loss 3.96e-04 eV, binding 0.002658 eV
least barrier thickness, hard walls: 131.0 angstrom
```
